# Margin comments on the Hadamard jump condition and the rank-one connection theorem

**The statements under comment.** Let $n$ be the unit normal of a plane.

(A) If a deformation $y$ is continuous across the plane and its gradient has limits $F^+$ and $F^-$ on the two sides, then $F^+-F^-=a\otimes n$ for some vector $a$.

(B) Let $U$ be symmetric and positive definite, with $C=U^2\neq I$. The equation
$$QU-I=a\otimes n$$
has a solution with a rotation $Q$ if and only if the ordered eigenvalues of $C$ satisfy $c_1\le 1=c_2\le c_3$. Then $n$ is parallel to $-\sqrt{1-c_1}\,e_1\pm\sqrt{c_3-1}\,e_3$. If both phases have equal volume, the deformation is a simple shear of amount $\sqrt{c_3}-\sqrt{c_1}$.

**Conventions.** $(a\otimes n)v=a\,(n\cdot v)$ and $F_{ij}=\partial y_i/\partial x_j$. The side into which $n$ points is "+". The $e_i$ are orthonormal eigenvectors of $C$, and $\lambda_i=\sqrt{c_i}$ are the principal stretches. A rotation satisfies $Q^TQ=I$ and $\det Q=1$. The displacement $u=y-x$ has gradient $F-I$, so (A) holds for $\nabla u$ with the same $a$.

## Comment 1. "Differentiate along the interface"

The gradient need not exist on the plane, so the derivative has to be taken beside it. Premises: near a point $x_0$ of the plane, $y$ is continuous, and on each open side it is continuously differentiable with a gradient that extends continuously to the plane.

Take $t\perp n$ and small $s,\varepsilon>0$. On the line shifted by $\pm\varepsilon n$, the fundamental theorem of calculus gives
$$y(x_0\pm\varepsilon n+st)-y(x_0\pm\varepsilon n)=\int_0^s F(x_0\pm\varepsilon n+rt)\,t\,dr .$$
Let $\varepsilon\to0$. The left side tends to $y(x_0+st)-y(x_0)$ for both signs, because $y$ is continuous. The integrand converges uniformly, because the extended gradient is uniformly continuous on a compact half-neighbourhood. Subtracting the two limits gives
$$\int_0^s\,(F^+-F^-)(x_0+rt)\,t\,dr=0 .$$
Division by $s$ and $s\to0$ yield $(F^+-F^-)\,t=0$ at $x_0$.

## Comment 2. "Hence rank one", and the converse

Split any vector as $v=(n\cdot v)n+t$ with $t\perp n$. By Comment 1, $(F^+-F^-)v=(n\cdot v)\,a$ with $a=(F^+-F^-)n$. This is (A).

Conversely, let $F^\pm$ be constant with $F^+-F^-=a\otimes n$, and set $y=F^\pm(x-x_0)$ on the respective sides. The two expressions differ by $a\,[n\cdot(x-x_0)]$, which vanishes on the plane, so $y$ is continuous. With $F^-=I$ (undeformed austenite) and $F^+=QU$ (one variant of martensite), the equation in (B) is therefore equivalent to a coherent plane interface between the two.

## Comment 3. "Eliminate the rotation"

Put $F=I+a\otimes n$. If $QU=F$, then
$$C=F^TF=I+n\otimes a+a\otimes n+|a|^2\,n\otimes n,\qquad \det F=\det U>0. \tag{1}$$
Conversely, if $F^TF=C$ and $\det F>0$, define $Q=FU^{-1}$. Then $Q^TQ=U^{-1}CU^{-1}=I$ and $\det Q>0$, so $Q$ is a rotation. The sign of the determinant must be kept as a separate condition, since $F^TF=C$ also admits reflections.

In an orthonormal basis that starts with $n$, the matrix of $F$ is the identity with its first column replaced by that of $n+a$. Hence $\det F=1+a\cdot n$.

## Comment 4. "The middle eigenvalue must be 1"

For $v\perp n$ the equation gives $QUv=v$, so $v\cdot Cv=|Uv|^2=|v|^2$: the interface plane is unstretched.

Two planes through the origin share at least a line. The interface plane thus contains a nonzero $v$ in the span of $e_2,e_3$, where $v\cdot Cv\ge c_2|v|^2$. This forces $c_2\le1$. It also contains a nonzero $v$ in the span of $e_1,e_2$, where $v\cdot Cv\le c_2|v|^2$. This forces $c_2\ge1$. So $c_2=1$, and the ordering supplies $c_1\le1\le c_3$.

## Comment 5. "The normals can be read off"

Let $c_2=1$, $\alpha=\sqrt{1-c_1}$, $\beta=\sqrt{c_3-1}$ and $m_\pm=-\alpha e_1\pm\beta e_3$. Then
$$v\cdot(C-I)v=-\alpha^2v_1^2+\beta^2v_3^2=-(m_+\cdot v)(m_-\cdot v).$$
Since $C\ne I$, $\alpha$ and $\beta$ are not both zero, and neither $m_+$ nor $m_-$ vanishes. The unstretched vectors fill the two planes normal to $m_+$ and $m_-$. A plane through the origin contained in the union of two such planes coincides with one of them, because a vector space is not the union of two proper subspaces. So, up to sign,
$$n=\frac{-\alpha e_1+\kappa\beta e_3}{D},\qquad D=\sqrt{c_3-c_1}>0,\quad \kappa=\pm1. \tag{2}$$
The length follows from $\alpha^2+\beta^2=c_3-c_1$.

## Comment 6. "And $a$ follows"

It follows after a quadratic equation, one of whose roots has to be discarded. Write $m'=-\alpha e_1-\kappa\beta e_3$ for the other normal vector. Symmetric tensors with equal quadratic forms are equal, so Comment 5 gives
$$C-I=-\tfrac{D}{2}\,(n\otimes m'+m'\otimes n).$$
Set $s=|a|^2$ and $b=a+\tfrac{s}{2}n+\tfrac{D}{2}m'$. The first part of (1) becomes $n\otimes b+b\otimes n=0$. Applied to $n$, this reads $(b\cdot n)n+b=0$. The product with $n$ gives $b\cdot n=0$, and then $b=0$. Therefore
$$a=-\tfrac12\,(Dm'+s\,n). \tag{3}$$
Now use $|m'|^2=D^2$ and $D\,n\cdot m'=\alpha^2-\beta^2=2-c_1-c_3$. The requirement $|a|^2=s$ becomes
$$s^2-2(c_1+c_3)s+(c_3-c_1)^2=0,\qquad s=(\sqrt{c_3}\pm\sqrt{c_1})^2 .$$
From (3),
$$\det F=1+a\cdot n=\tfrac12(c_1+c_3-s)=\mp\sqrt{c_1c_3}.$$
The upper sign gives a reflection times $U$. The lower sign gives a positive determinant and is the one to keep. Inserting $s=(\sqrt{c_3}-\sqrt{c_1})^2$ in (3) yields
$$a=\frac{\sqrt{c_3}-\sqrt{c_1}}{D}\left(\alpha\sqrt{c_3}\,e_1+\kappa\beta\sqrt{c_1}\,e_3\right). \tag{4}$$
Each step from (1) to (4) can be reversed when $c_2=1$, so (2) and (4) satisfy (1), and Comment 3 supplies $Q$. This proves sufficiency and completes the equivalence in (B).

## Comment 7. "There are two solutions"

If $c_1<1<c_3$, the two values of $\kappa$ give two different planes. If $c_1=1$ or $c_3=1$, then $m_+$ and $m_-$ are parallel and both values give the same tensor $a\otimes n$. Replacing $(a,n)$ by $(-a,-n)$ changes nothing.

## Comment 8. "The shear is $\sqrt{c_3}-\sqrt{c_1}$"

The length $|a|=\sqrt{c_3}-\sqrt{c_1}$ holds with or without a volume change. Its component along $n$ is $a\cdot n=\sqrt{c_1c_3}-1$, the relative volume change. The component in the plane, which is the shear, has the magnitude
$$g=\sqrt{|a|^2-(a\cdot n)^2}=\sqrt{(1-c_1)(c_3-1)} .$$
For equal volumes $c_1c_3=1$, so $a\perp n$ and $g=|a|=\sqrt{c_3}-\sqrt{c_1}$.

The rotation follows from a trace. Since $n\cdot e_2=0$ and $Ue_2=e_2$, $Q$ leaves $e_2$ fixed. With rotation angle $\theta$, $\operatorname{tr}(QU)=1+(\lambda_1+\lambda_3)\cos\theta$. It also equals $3+a\cdot n=2+\lambda_1\lambda_3$. Hence
$$\cos\theta=\frac{1+\lambda_1\lambda_3}{\lambda_1+\lambda_3}.$$

## Comment 9. "Near $\lambda_2=1$"

Let $\lambda_2>1$ and $\lambda_1<1<\lambda_3$. By the argument of Comment 4, every plane contains a direction stretched by at least $\lambda_2$.

The plane with normal (2) attains this bound. It is spanned by $e_2$ and a unit vector $f$ in the $e_1,e_3$ plane, with $|Uf|=1$ and $e_2\cdot Cf=0$. For $v=v_2e_2+wf$ this gives $|Uv|^2=c_2v_2^2+w^2\le c_2|v|^2$. The smallest possible value of the largest in-plane stretch is therefore $\lambda_2$, and the corresponding misfit strain is $\lambda_2-1$.

## Comment 10. Numbers for a model Ti-Ni-Cu-Pd alloy

Consider a model crystal of the Ti-Ni-Cu-Pd kind with palladium atomic fraction $x$. Its principal stretches from austenite to martensite are assumed: $\lambda_1=0.93$ and $\lambda_3=1.07$, independent of $x$, and $\lambda_2=0.992+0.075\,x$. The eigenvectors $e_i$ are also assumed independent of $x$.

The condition $\lambda_2=1$ selects $x=0.107$. At this composition, (2) and (4) give, in the basis $e_1,e_2,e_3$,
$$n=(−0.6946,\;0,\;\pm 0.7194),\qquad a=(0.1041,\;0,\;\pm 0.09366),$$
with the same sign in both vectors.

| Quantity | Value in the model |
|---|---|
| $\lvert a\rvert=\lambda_3-\lambda_1$ | 0.1400 |
| volume ratio $\lambda_1\lambda_3$ | 0.9951 |
| shear $g$ | 0.1399 |
| rotation angle $\theta$ | 4.01° |

At $x=0.12$ the model has $\lambda_2=1.001$, and by (B) no coherent plane interface with a single variant exists. By Comment 9, every candidate plane contains a line of austenite length 100 nm whose length in the martensite differs by at least 0.100 nm.